# When Electron Interference in an Oxide Film Becomes Two-Dimensional: verification in Python

```python
# Result under test: a film of thickness t with phase-coherence length
#   L(T) = L0 (T/T0)^(-p/2)
# changes from 3D to 2D interference on cooling near
#   T* = T0 (L0/t)^(2/p),
# where the limiting laws of the logarithmic temperature slope meet.
# x = t/L; S(x) = 1 + x coth(x) is the slope with respect to ln x.
# D: diffusion constant, mfp: mean free path, p: dephasing exponent.
# The correction is in units of a positive constant that cancels from T*.
# SI units are used internally; printed units are stated on each line.
import numpy as np
from scipy.constants import hbar, e, m_e, k, pi
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq

# Round model inputs
density = 5e26
mobility = 30e-4
mass_ratio = 0.3
thickness = 40e-9
L0 = 20e-9
T0 = 50.0
p = 2.0


def coherence_length(T, exponent):
    return L0 * (T / T0) ** (-exponent / 2)


def crossover_formula(exponent, t=thickness):
    return T0 * (L0 / t) ** (2 / exponent)


def slope_formula(x):
    return 1 + x / np.tanh(x)


# Transverse diffusion operator with reflecting faces, thickness = 1
cells = 600
diagonal = np.full(cells, 2.0)
diagonal[0] = diagonal[-1] = 1.0
modes = eigh_tridiagonal(diagonal * cells**2,
                         -np.ones(cells - 1) * cells**2,
                         eigvals_only=True)


def correction(T, exponent):
    x = thickness / coherence_length(T, exponent)
    return np.sum(np.log(modes + x**2))


def temperature_slope(T, exponent):
    step = 1e-3
    return (correction(T * np.exp(step), exponent)
            - correction(T * np.exp(-step), exponent)) / (2 * step)


def temperature_at_ratio(x, exponent):
    # Root of the length law itself, searched in ln T
    return np.exp(brentq(
        lambda y: np.log(thickness / coherence_length(np.exp(y), exponent))
        - np.log(x), np.log(1e-6), np.log(1e6)))


# In-plane integral: its dependence on the mass term is logarithmic
a, b = 0.7, 3.1
in_plane = quad(lambda q: q / (q*q + a) - q / (q*q + b), 0, np.inf)[0]
assert abs(in_plane - 0.5 * np.log(b / a)) < 1e-7

# Slope from diagonalization against the closed form, and meeting of limits
meeting = {}
for exponent in (1.5, 2.0, 3.0):
    for x in (0.3, 1.0, 3.0):
        T = temperature_at_ratio(x, exponent)
        numerical = temperature_slope(T, exponent)
        assert abs(numerical / (exponent / 2 * slope_formula(x)) - 1) < 1e-4
    T_cold = temperature_at_ratio(0.01, exponent)
    T_a = temperature_at_ratio(6.0, exponent)
    T_b = temperature_at_ratio(12.0, exponent)
    plateau = temperature_slope(T_cold, exponent)
    s_a = temperature_slope(T_a, exponent)
    s_b = temperature_slope(T_b, exponent)
    # The hot limit is a straight line in the variable T^(p/2)
    u_a, u_b = T_a ** (exponent / 2), T_b ** (exponent / 2)
    gradient = (s_b - s_a) / (u_b - u_a)
    u_meet = u_a + (plateau - s_a) / gradient
    meeting[exponent] = u_meet ** (2 / exponent)
    # Tolerance covers the grid error, which grows with x
    assert abs(meeting[exponent] / crossover_formula(exponent) - 1) < 5e-3

T_star = crossover_formula(p)

# Electron gas and diffusion constant
mass = mass_ratio * m_e
kF = (3 * pi**2 * density) ** (1 / 3)
EF = (hbar * kF) ** 2 / (2 * mass)
scattering_time = mobility * mass / e
mfp = hbar * kF / mass * scattering_time
D = hbar * kF / mass * mfp / 3
conductivity = density * e * mobility
sheet_resistance = 1 / (conductivity * thickness)


def filled_density(E):
    return (2 * mass * E) ** 1.5 / (3 * pi**2 * hbar**3)


dE = 1e-4 * EF
state_density = (filled_density(EF + dE) - filled_density(EF - dE)) / (2*dE)
assert abs(conductivity / (e**2 * state_density) / D - 1) < 1e-5
assert kF * mfp > 1 and mfp < L0 < thickness

# Saturated dephasing: rates add
L_sat = 100e-9
T_sat = T0 * (L0**2 * (1/thickness**2 - 1/L_sat**2)) ** (1 / p)
T_sat_root = brentq(
    lambda T: thickness**2 * (1/coherence_length(T, p)**2 + 1/L_sat**2) - 1,
    0.01, 1000)
assert abs(T_sat / T_sat_root - 1) < 1e-8
# With a saturation length below the thickness, L never reaches t
L_short = 30e-9
cold_lengths = [(1/coherence_length(T, p)**2 + 1/L_short**2) ** -0.5
                for T in np.geomspace(1e-3, 300, 200)]
assert max(cold_lengths) < thickness

# Anisotropic diffusion: transverse D is half the in-plane D
D_ratio = 0.5
T_aniso = brentq(
    lambda T: D_ratio * coherence_length(T, p)**2 / thickness**2 - 1,
    0.01, 1000)
assert abs(T_aniso / (T_star * D_ratio ** (1 / p)) - 1) < 1e-8

# Dephasing by 2D thermal voltage noise, wavenumbers 1/t to pi/t
def noise_rate(T):
    spectrum = lambda y: 2 * k * T * sheet_resistance / y**2
    integral = quad(lambda y: y / (2*pi) * spectrum(y), 1, pi)[0]
    return (e / hbar) ** 2 * integral


noise_closed = (k * T_star / hbar * e**2 * sheet_resistance
                / (2 * pi * hbar) * np.log(pi**2))
assert abs(noise_rate(T_star) / noise_closed - 1) < 1e-8
rate_star = D / thickness**2
T_noise = brentq(
    lambda T: (D / coherence_length(T, p)**2 + noise_rate(T))
    / rate_star - 1, 0.1, 1000)

# Width for zero mean free path: slope within 10 percent of each limiting law
def ratio_at(T):
    return thickness / coherence_length(T, p)


T_low = brentq(lambda T: slope_formula(ratio_at(T)) / 2 - 1.1, 1, 100)
T_high = brentq(lambda T: slope_formula(ratio_at(T))
                / (1 + ratio_at(T)) - 1.1, T_star, 300)
assert T_low < T_star < T_high

# Finite mean free path: drop transverse modes with n pi/t > 1/mfp
n_max = int(thickness / (pi * mfp))
n = np.arange(n_max + 1)


def slope_cut(x):
    return np.sum(2 * x**2 / (x**2 + (n * pi) ** 2))


# Interaction correction: temperature where thermal length equals thickness.
# This bare length condition is not the slope criterion that defines T*.
T_interaction = brentq(
    lambda T: np.sqrt(hbar * D / (k * T)) / thickness - 1, 0.01, 1000)
thermal_length = np.sqrt(hbar * D / (k * T_star))

print("INPUTS (round model values)")
print(f"electron density: {density*1e-6:.1e} cm^-3")
print(f"mobility: {mobility*1e4:.0f} cm2/Vs")
print(f"effective mass: {mass_ratio:.2f} electron masses")
print(f"thickness: {thickness*1e9:.0f} nm")
print(f"reference coherence length L0: {L0*1e9:.0f} nm")
print(f"reference temperature T0: {T0:.0f} K")
print(f"dephasing exponent p: {p:.1f} (no unit)")
print("ELECTRON GAS")
print(f"Fermi wavenumber: {kF*1e-9:.3f} nm^-1")
print(f"Fermi energy: {EF/e:.3f} eV")
print(f"mean free path: {mfp*1e9:.2f} nm")
print(f"kF times mean free path: {kF*mfp:.1f} (no unit)")
print(f"diffusion constant: {D*1e4:.2f} cm2/s")
print(f"sheet resistance: {sheet_resistance:.1f} ohm")
print("MAIN RESULT")
print(f"crossover temperature T*: {T_star:.2f} K")
print(f"thermal energy kB T*: {k*T_star/e:.5f} eV")
print(f"thickness converted: {thickness*1e10:.0f} angstrom")
print(f"T* from meeting of numerical limits: {meeting[p]:.2f} K")
print(f"dephasing time at T*: {1e12/rate_star:.3f} ps")
print(f"slope S at T*: {slope_formula(1.0):.4f} (no unit)")
print(f"S at T* over 2D limit: {slope_formula(1.0)/2:.4f} (no unit)")
print("SPREAD OF THE ESTIMATE")
print(f"T at t = 2 L (no surface term): {T_star*2**(2/p):.1f} K")
print(f"T at t = pi L (first mode): {T_star*pi**(2/p):.1f} K")
print(f"2D law good to 10 percent below: {T_low:.1f} K")
print(f"3D law good to 10 percent above (zero mean free path): {T_high:.1f} K")
print(f"T* if p = 1.5: {crossover_formula(1.5):.1f} K")
print(f"T* if p = 3: {crossover_formula(3.0):.1f} K")
print(f"T* for 20 nm film: {crossover_formula(p, 20e-9):.1f} K")
print(f"T* for 80 nm film: {crossover_formula(p, 80e-9):.1f} K")
print("NEGLECTED EFFECTS")
print(f"assumed saturation length: {L_sat*1e9:.0f} nm")
print(f"T* with saturation: {T_sat:.2f} K")
print(f"assumed transverse/in-plane D: {D_ratio:.2f} (no unit)")
print(f"T* with anisotropic diffusion: {T_aniso:.2f} K")
print(f"2D noise rate / dephasing rate at T*: "
      f"{noise_rate(T_star)/rate_star:.4f} (no unit)")
print(f"T* with added 2D noise: {T_noise:.2f} K")
print(f"highest transverse mode kept: {n_max} (no unit)")
print(f"S at T* with mode cutoff: {slope_cut(1.0):.4f} (no unit)")
print(f"S at T0, all modes: {slope_formula(ratio_at(T0)):.4f} (no unit)")
print(f"S at T0 with mode cutoff: {slope_cut(ratio_at(T0)):.4f} (no unit)")
print(f"kB T* / Fermi energy: {k*T_star/EF:.5f} (no unit)")
print(f"filled subbands, kF t/pi: {kF*thickness/pi:.1f} (no unit)")
print(f"thermal length at T*: {thermal_length*1e9:.1f} nm")
print(f"T at thermal length = thickness: {T_interaction:.2f} K")
print("finished without a failed check")
```

Output:

```
INPUTS (round model values)
electron density: 5.0e+20 cm^-3
mobility: 30 cm2/Vs
effective mass: 0.30 electron masses
thickness: 40 nm
reference coherence length L0: 20 nm
reference temperature T0: 50 K
dephasing exponent p: 2.0 (no unit)
ELECTRON GAS
Fermi wavenumber: 2.455 nm^-1
Fermi energy: 0.766 eV
mean free path: 4.85 nm
kF times mean free path: 11.9 (no unit)
diffusion constant: 15.31 cm2/s
sheet resistance: 104.0 ohm
MAIN RESULT
crossover temperature T*: 25.00 K
thermal energy kB T*: 0.00215 eV
thickness converted: 400 angstrom
T* from meeting of numerical limits: 24.99 K
dephasing time at T*: 1.045 ps
slope S at T*: 2.3130 (no unit)
S at T* over 2D limit: 1.1565 (no unit)
SPREAD OF THE ESTIMATE
T at t = 2 L (no surface term): 50.0 K
T at t = pi L (first mode): 78.5 K
2D law good to 10 percent below: 19.8 K
3D law good to 10 percent above (zero mean free path): 31.2 K
T* if p = 1.5: 19.8 K
T* if p = 3: 31.5 K
T* for 20 nm film: 50.0 K
T* for 80 nm film: 12.5 K
NEGLECTED EFFECTS
assumed saturation length: 100 nm
T* with saturation: 22.91 K
assumed transverse/in-plane D: 0.50 (no unit)
T* with anisotropic diffusion: 17.68 K
2D noise rate / dephasing rate at T*: 0.0316 (no unit)
T* with added 2D noise: 24.61 K
highest transverse mode kept: 2 (no unit)
S at T* with mode cutoff: 2.2334 (no unit)
S at T0, all modes: 3.0746 (no unit)
S at T0 with mode cutoff: 2.7608 (no unit)
kB T* / Fermi energy: 0.00281 (no unit)
filled subbands, kF t/pi: 31.3 (no unit)
thermal length at T*: 21.6 nm
T at thermal length = thickness: 7.31 K
finished without a failed check
```
